# Dopant concentration below a mask edge after annealing: a numerical check

```python
"""
Result under test: a mask-edge implant C(x,z,0) = f(z) for x > 0, 0 for x < 0,
annealed with constant diffusivity D below a reflecting surface z = 0, obeys
    C(x,z,t) = F(z,t) * [1 + erf(x / (2 sqrt(D t)))] / 2,
so C(0,z,t) = F(z,t) / 2 at every depth z and time t > 0.
x: lateral position (window at x > 0), z: depth, F: far-window concentration.
Lengths are in nm, concentrations in cm^-3, diffusivity internally in nm^2/s.
The independent road is a two-dimensional finite-volume solution.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcinv

# Example parameters: rough typical values for boron in silicon
dose = 1e13                 # cm^-2, nominal, before cutting at the surface
depth_R = 100.0             # nm, projected range
sigma = 35.0                # nm, vertical straggle
D_cm = 1.5e-14              # cm^2/s at 1000 C
D = D_cm * 1e14             # nm^2/s
time = 1800.0               # s
background = 1e16           # cm^-3
n_i = 7e18                  # cm^-3 at 1000 C
DI_CI = 4e6                 # cm^-1 s^-1, interstitial D_I*C_I(equilibrium), 1000 C
energy_difference = 1.4     # eV, activation of DI_CI minus that of D
tau = D * time              # nm^2
L = np.sqrt(tau)
peak = dose * 1e7 / (np.sqrt(2 * np.pi) * sigma)


def implant(z):
    return peak * np.exp(-(z - depth_R)**2 / (2 * sigma**2))


def far_formula(z, dt=tau):
    """Annealed Gaussian that was cut at z = 0, with reflecting surface."""
    s2 = sigma**2 + 2 * dt
    v = sigma**2 * 2 * dt / s2
    total = 0.0
    for y in (z, -z):
        mean = (2 * dt * depth_R + sigma**2 * y) / s2
        total = total + (np.exp(-(y - depth_R)**2 / (2 * s2))
                         * 0.5 * erfc(-mean / np.sqrt(2 * v)))
    return dose * 1e7 / np.sqrt(2 * np.pi * s2) * total


def depth_kernel(z, source):
    return (np.exp(-(z - source)**2 / (4 * tau))
            + np.exp(-(z + source)**2 / (4 * tau))) / np.sqrt(4 * np.pi * tau)


for z in (0.0, 60.0, 150.0, 300.0):
    direct = quad(lambda s: implant(s) * depth_kernel(z, s), 0, 500,
                  points=[100.0], epsabs=0, epsrel=1e-10)[0]
    assert abs(direct / far_formula(z) - 1) < 1e-8

# Finite-volume grid; deliberately not centred on the mask edge
h = 5.0
x = np.arange(-500 + h / 2, 700, h)
z = np.arange(h / 2, 600, h)
X, Z = np.meshgrid(x, z, indexing="ij")
edge = int(np.searchsorted(x, 0.0))
far = int(np.searchsorted(x, 450.0))
shallow = z < 300


def anneal(start, diffusion_length2, multiplier=None, sink=None):
    """Solve dC/dtau = Laplacian(C*m); zero flux at walls unless sink given."""
    C = start.copy()
    steps = int(np.ceil(diffusion_length2 / (h * h / 6) - 1e-9))
    r = diffusion_length2 / steps / h**2
    for _ in range(steps):
        P = C if multiplier is None else C * multiplier(C)
        change = np.zeros_like(C)
        flow = P[1:] - P[:-1]
        change[:-1] += flow
        change[1:] -= flow
        flow = P[:, 1:] - P[:, :-1]
        change[:, :-1] += flow
        change[:, 1:] -= flow
        if sink is not None:
            change[sink, 0] -= 2 * P[sink, 0]
        C = C + r * change
    return C


def at_depth(profile, depth):
    k = int(round(depth / h))
    return profile[0] if k == 0 else 0.5 * (profile[k - 1] + profile[k])


def edge_profile(C):
    return 0.5 * (C[edge - 1] + C[edge])


def summary(C, reference=None):
    """Edge/far ratio at the projected range, and greatest |ratio - 1/2|."""
    ref = C[far] if reference is None else reference
    e = edge_profile(C)
    worst = np.max(np.abs(e[shallow] / ref[shallow] - 0.5))
    return at_depth(e, depth_R) / at_depth(ref, depth_R), worst


start = implant(Z) * (X > 0)
C = start
previous = 0.0
time_rows = []
for moment in (60.0, 600.0, time):
    C = anneal(C, D * (moment - previous))
    previous = moment
    ratio, worst = summary(C)
    assert worst < 1e-6
    time_rows.append((moment, at_depth(C[far], depth_R), ratio))
constant = C
product = far_formula(Z) * 0.5 * (1 + erf(X / (2 * L)))
field_error = np.max(np.abs(constant - product)) / np.max(product)
assert field_error < 2e-3
for n in (5, 15, 30):
    pair = constant[edge + n] + constant[edge - 1 - n]
    assert np.max(np.abs(pair[shallow] / constant[far][shallow] - 1)) < 1e-6

# Junction positions from the formula and from the grid solution
junction_far = brentq(lambda q: far_formula(q) - background, 150, 590)
junction_edge = brentq(lambda q: far_formula(q) - 2 * background, 150, 590)
reach = 2 * L * erfcinv(2 * background / far_formula(0.0))
tail = z > 150
for profile, expected in ((constant[far], junction_far),
                          (edge_profile(constant), junction_edge)):
    found = np.interp(-np.log(background), -np.log(profile[tail]), z[tail])
    assert abs(found - expected) < 1.0
found = -np.interp(np.log(background), np.log(constant[:edge, 0]), x[:edge])
assert abs(found - reach) < 1.0

# Symmetric, depth-dependent lateral straggle keeps the half
lateral = 25 + 0.05 * Z
spread = anneal(implant(Z) * 0.5 * erfc(-X / (np.sqrt(2) * lateral)), tau)
spread_ratio, worst = summary(spread)
assert worst < 1e-5

# A sink over the whole surface keeps the half. A sink under the window only
# has the same far value but loses less near the edge: ratio above one half.
all_sink = anneal(start, tau, sink=np.ones(x.size, dtype=bool))
all_ratio, worst = summary(all_sink)
assert worst < 1e-6
window_sink = anneal(start, tau, sink=x > 0)
window_ratio, _ = summary(window_sink)
window_ratio_50 = (at_depth(edge_profile(window_sink), 50)
                   / at_depth(window_sink[far], 50))
far_change = window_sink[far][shallow] / all_sink[far][shallow] - 1
assert np.max(np.abs(far_change)) < 1e-5
assert np.all(edge_profile(window_sink)[shallow]
              > edge_profile(all_sink)[shallow])
assert window_ratio - 0.5 > 1e-3 and window_ratio_50 - 0.5 > 1e-3
assert window_ratio_50 > window_ratio


# Charged-defect diffusion, flux = -D grad(C p/n_i)
def hole_ratio(c):
    u = c / (2 * n_i)
    return u + np.sqrt(1 + u * u)


charged_ratio, charged_worst = summary(anneal(start, tau, hole_ratio))
assert charged_worst > 1e-4


# Excess interstitials: one per ion, released at depth_R, lost at z = 0.
# weight = time-integrated excess / its deep far-window value
def interstitial_weight(px, pz):
    a, b = pz + depth_R, np.abs(pz - depth_R)

    def primitive(u, q):
        return u * np.log(u * u + q * q) + 2 * q * np.arctan(u / q)
    return (np.pi * (a - b) - primitive(-px, a)
            + primitive(-px, b)) / (4 * np.pi * depth_R)


direct = quad(lambda u: np.log((u * u + 160.0**2) / (u * u + 40.0**2)),
              -30, np.inf, epsabs=1e-9, limit=200)[0] / (4 * np.pi * depth_R)
assert abs(direct - interstitial_weight(30.0, 60.0)) < 1e-6
extra_hot = D * dose * depth_R * 1e-7 / DI_CI
k_eV = constants.k / constants.e
T_hot, T_ramp = 1000 + constants.zero_Celsius, 800 + constants.zero_Celsius
extra_ramp = extra_hot * np.exp(energy_difference / k_eV
                                * (1 / T_ramp - 1 / T_hot))
weight = interstitial_weight(X, Z)
far_weight = np.minimum(z, depth_R)[None, :] / depth_R
ted_rows = []
for label, extra in (("1000 C", extra_hot), ("800 C", extra_ramp)):
    pulsed = anneal(anneal(start, extra, lambda c: weight), tau)
    column = anneal(anneal(implant(z)[None, :], extra,
                           lambda c: far_weight), tau)[0]
    ratio, worst = summary(pulsed, column)
    ted_rows.append((label, extra, ratio, worst))
assert ted_rows[1][3] > 1e-4

# Beam tilt: ions travel towards +x as they go deeper
tilt = np.deg2rad(7.0)


def tilted_ratio(mask_height):
    value = quad(lambda s: implant(s) * depth_kernel(depth_R, s) * 0.5
                 * erfc((mask_height + s) * np.tan(tilt) / (2 * L)),
                 0, 500, points=[100.0], epsabs=0, epsrel=1e-9)[0]
    return value / far_formula(depth_R)


tilt_thin, tilt_thick = tilted_ratio(0.0), tilted_ratio(300.0)
filled = np.clip((X + h / 2 - Z * np.tan(tilt)) / h, 0, 1)
tilt_grid, _ = summary(anneal(implant(Z) * filled, tau))
assert abs(tilt_grid - tilt_thin) < 3e-3


# Finite window 0 < x < width; edge compared with window centre
def window_value(position, width):
    return 0.5 * (erf(position / (2 * L)) + erf((width - position) / (2 * L)))


width_rows = []
for width in (1000.0, 200.0):
    for position in (0.0, width / 2):
        direct = quad(lambda s: np.exp(-(position - s)**2 / (4 * tau))
                      / np.sqrt(4 * np.pi * tau), 0, width,
                      epsabs=1e-10, limit=200)[0]
        assert abs(direct - window_value(position, width)) < 1e-7
    width_rows.append((width, window_value(0.0, width)
                       / window_value(width / 2, width)))

print(f"nominal dose: {dose:.1e} cm^-2")
print(f"projected range: {depth_R:.0f} nm; straggle: {sigma:.0f} nm")
print(f"diffusivity: {D_cm:.2e} cm^2/s; anneal time: {time:.0f} s")
print(f"D*t: {tau:.0f} nm^2; sqrt(D*t): {L:.2f} nm; twice: {2*L:.2f} nm")
print(f"as-implanted peak: {peak:.3e} cm^-3")
print(f"fraction of nominal dose kept: {0.5*erfc(-depth_R/(sigma*2**0.5)):.5f}")
print(f"annealed Gaussian width, surface ignored: {np.sqrt(sigma**2+2*tau):.2f} nm")
print("depth nm | far formula cm^-3 | edge grid cm^-3 | grid edge/far")
for d in (0, 50, 100, 200, 300):
    e = at_depth(edge_profile(constant), d)
    print(f"{d:4d} | {far_formula(float(d)):.3e} | {e:.3e} | "
          f"{e/at_depth(constant[far], d):.6f}")
print("time s | grid far value at projected range cm^-3 | edge/far")
for row in time_rows:
    print(f"{row[0]:.0f} | {row[1]:.3e} | {row[2]:.6f}")
print(f"greatest field error / peak: {field_error:.2e}")
print(f"background: {background:.1e} cm^-3")
print(f"far-window junction depth: {junction_far:.1f} nm")
print(f"junction depth below edge: {junction_edge:.1f} nm")
print(f"surface junction reach under mask: {reach:.1f} nm")
print("Edge/far ratios below are at the projected range unless labelled")
print(f"symmetric lateral straggle: {spread_ratio:.6f}")
print(f"sink over whole surface: {all_ratio:.6f}")
print(f"sink under window only (grid values, last digit not converged): {window_ratio:.3f}; "
      f"at 50 nm depth: {window_ratio_50:.3f}")
print(f"intrinsic carrier density at 1000 C: {n_i:.1e} cm^-3")
print(f"initial greatest p/n_i: {hole_ratio(peak):.4f}")
print(f"charged-defect diffusion: {charged_ratio:.5f}; "
      f"greatest |ratio-1/2| to 300 nm: {charged_worst:.5f}")
print(f"interstitial D_I*C_I at 1000 C: {DI_CI:.1e} cm^-1 s^-1")
print(f"activation-energy difference: {energy_difference:.1f} eV")
for label, extra, ratio, worst in ted_rows:
    print(f"interstitial release at {label}: greatest extra D*t {extra:.1f} nm^2 "
          f"({100*extra/tau:.1f} %)")
    print(f"  ratio {ratio:.5f}; greatest |ratio-1/2| to 300 nm {worst:.5f}")
print(f"7 degree tilt, edge shift at range: {depth_R*np.tan(tilt):.2f} nm")
print(f"7 degree tilt, ideal opaque mask of no thickness: {tilt_thin:.4f} (grid {tilt_grid:.4f})")
print(f"7 degree tilt, perfectly opaque 300 nm mask: {tilt_thick:.4f}")
for width, ratio in width_rows:
    print(f"window {width:.0f} nm, edge/centre: {ratio:.6f}")
print("done: every assertion held")
```

Running it gives:

```
nominal dose: 1.0e+13 cm^-2
projected range: 100 nm; straggle: 35 nm
diffusivity: 1.50e-14 cm^2/s; anneal time: 1800 s
D*t: 2700 nm^2; sqrt(D*t): 51.96 nm; twice: 103.92 nm
as-implanted peak: 1.140e+18 cm^-3
fraction of nominal dose kept: 0.99786
annealed Gaussian width, surface ignored: 81.39 nm
depth nm | far formula cm^-3 | edge grid cm^-3 | grid edge/far
   0 | 4.586e+17 | 2.294e+17 | 0.500000
  50 | 4.937e+17 | 2.469e+17 | 0.500000
 100 | 5.132e+17 | 2.565e+17 | 0.500000
 200 | 2.309e+17 | 1.155e+17 | 0.500000
 300 | 2.395e+16 | 1.200e+16 | 0.500000
time s | grid far value at projected range cm^-3 | edge/far
60 | 1.062e+18 | 0.500000
600 | 7.253e+17 | 0.500000
1800 | 5.130e+17 | 0.500000
greatest field error / peak: 1.05e-04
background: 1.0e+16 cm^-3
far-window junction depth: 327.1 nm
junction depth below edge: 305.9 nm
surface junction reach under mask: 148.3 nm
Edge/far ratios below are at the projected range unless labelled
symmetric lateral straggle: 0.500000
sink over whole surface: 0.500000
sink under window only (grid values, last digit not converged): 0.507; at 50 nm depth: 0.542
intrinsic carrier density at 1000 C: 7.0e+18 cm^-3
initial greatest p/n_i: 1.0847
charged-defect diffusion: 0.50625; greatest |ratio-1/2| to 300 nm: 0.00627
interstitial D_I*C_I at 1000 C: 4.0e+06 cm^-1 s^-1
activation-energy difference: 1.4 eV
interstitial release at 1000 C: greatest extra D*t 37.5 nm^2 (1.4 %)
  ratio 0.50095; greatest |ratio-1/2| to 300 nm 0.00424
interstitial release at 800 C: greatest extra D*t 404.4 nm^2 (15.0 %)
  ratio 0.50939; greatest |ratio-1/2| to 300 nm 0.03631
7 degree tilt, edge shift at range: 12.28 nm
7 degree tilt, ideal opaque mask of no thickness: 0.4347 (grid 0.4348)
7 degree tilt, perfectly opaque 300 nm mask: 0.2531
window 1000 nm, edge/centre: 0.500000
window 200 nm, edge/centre: 0.601081
done: every assertion held
```
